# Barrier mass and the sign of spin polarization in Slonczewski's model: test program

```python
"""
Sign change of the tunnelling spin polarization in Slonczewski's model when the
barrier mass mb differs from the electrode mass m.
Result under test: with psi and psi'/mass continuous, a thick barrier and normal
incidence, the polarization vanishes at the barrier height
    phi_c = (mb/m) * phi_0,   phi_0 = hbar^2 k_up k_dn / (2 m).
Symbols: k_up, k_dn  Fermi wave numbers of the two spins in the ferromagnet (1/nm)
         k_n         Fermi wave number of the nonmagnetic counterelectrode (1/nm)
         phi         barrier height above the Fermi level (eV);  d thickness (nm)
         kappa       decay constant in the barrier (1/nm)
         q2          squared in-plane wave number (1/nm^2)
Masses are in units of the free-electron mass; C = hbar^2/(2 m_e) in eV nm^2.
Velocities are k/mass, and kappa/mb in the barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
k_up, k_dn, k_n = 11.0, 4.2, 17.5
m_el, mb_ex, phi_ex, d_ex = 1.0, 0.4, 1.0, 1.5


def decay(phi, mb):
    return np.sqrt(mb * phi / C)


def polarization(ku, kd, m, phi, mb):
    """Derived thick-barrier polarization."""
    w2 = (decay(phi, mb) / mb) ** 2
    p = ku * kd / m**2
    return (ku - kd) / (ku + kd) * (w2 - p) / (w2 + p)


def closed_transmission(v1, v2, w, kd):
    """Derived transmission of a rectangular barrier of any thickness."""
    return 4 * v1 * v2 * w**2 / (w**2 * (v1 + v2) ** 2
                                 + (w**2 + v1**2) * (w**2 + v2**2) * np.sinh(kd) ** 2)


def grid_transmission(e_l, m_l, e_r, m_r, phi, mb, d, bias=0.0, n=2000):
    """Transmission from the discretized Hamiltonian with kinetic term p (1/(2 mass)) p.
    This operator ordering implies continuity of psi and psi'/mass at the interfaces;
    other Hermitian orderings also conserve current but can shift the zero.
    e_l, e_r: kinetic energies in the electrodes; masses live on the grid links."""
    h = d / n
    u = phi - bias * np.arange(n + 1) / n
    u[0] = 0.5 * (u[0] - e_l)
    u[n] = 0.5 * (u[n] - e_r)
    g = (h * h * u / C).tolist()
    th_l = np.arccos(1 - e_l * m_l * h * h / (2 * C))
    th_r = np.arccos(1 - e_r * m_r * h * h / (2 * C))
    psi = 1.0 + 0j
    slope = (complex(np.exp(1j * th_r)) - 1) / m_r
    for j in range(n, -1, -1):
        slope = slope - g[j] * psi
        previous = psi
        psi = psi - (mb if j > 0 else m_l) * slope
    incident = (psi - previous * np.exp(1j * th_l)) / (-2j * np.sin(th_l))
    return (np.sin(th_r) / m_r) / (np.sin(th_l) / m_l) / abs(incident) ** 2


def grid_zero(masses, mb, d, q2=0.0, bias=0.0, low=0.05, high=8.0, n=2000):
    """Barrier height at which both spins are transmitted equally, from the grid."""
    def contrast(phi):
        t = [grid_transmission(C * (k * k - q2) / m, m, C * (k_n**2 - q2) + bias, 1.0,
                               phi + C * q2 / mb, mb, d, bias, n)
             for k, m in zip((k_up, k_dn), masses)]
        return (t[0] - t[1]) / (t[0] + t[1])
    return brentq(contrast, low, high, xtol=1e-8)


def thickness_zero(d, m=m_el, mb=mb_ex):
    """Derived zero at normal incidence for a barrier of any thickness."""
    p, vn2 = k_up * k_dn / m**2, k_n**2

    def condition(phi):
        kap = decay(phi, mb)
        w2 = (kap / mb) ** 2
        return (w2 - p) * (w2 + vn2) * np.sinh(kap * d) ** 2 - w2 * (p - vn2)
    return brentq(condition, 0.05, 8.0)


def spinor_solution(k_right, theta, phi, mb, d, conserve=True):
    """Solve the matching equations for spinors; left electrode is the ferromagnet.
    Returns transmission per incident spin and barrier current / outgoing current."""
    k_left = np.array([k_up, k_dn])
    k_right = np.array(k_right)
    kap = decay(phi, mb)
    f = np.exp(-kap * d)
    s_el, s_b = (1 / m_el, 1 / mb) if conserve else (1.0, 1.0)
    co, si = np.cos(theta / 2), np.sin(theta / 2)
    rot = np.array([[co, -si], [si, co]])
    one, zero = np.eye(2), np.zeros((2, 2))
    kl, kr = np.diag(k_left), np.diag(k_right)
    a = np.block([
        [one, -one, -f * one, zero],
        [-1j * s_el * kl, s_b * kap * one, -s_b * kap * f * one, zero],
        [zero, f * one, one, -rot],
        [zero, -s_b * kap * f * one, s_b * kap * one, -1j * s_el * rot @ kr]])
    rhs = np.vstack([-one, -1j * s_el * kl, zero, zero])
    x = np.linalg.solve(a, rhs)
    down, grow, t = x[2:4], x[4:6], x[6:8]
    out = (k_right[:, None] / m_el * abs(t) ** 2).sum(axis=0)
    psi, dpsi = down + f * grow, kap * (f * grow - down)
    inside = (np.conj(psi) * dpsi).imag.sum(axis=0) / mb
    return out / (k_left / m_el), inside / out


# Transmission formula against the grid and against the matching equations
for phi, mb, d in ((1.0, 0.4, 1.5), (0.3, 0.4, 0.8), (2.0, 1.0, 0.5)):
    kap = decay(phi, mb)
    t_spinor, ratio = spinor_solution((k_n, k_n), 0.0, phi, mb, d)
    assert np.allclose(ratio, 1, atol=1e-6)
    for i, k in enumerate((k_up, k_dn)):
        t_formula = closed_transmission(k, k_n, kap / mb, kap * d)
        t_grid = grid_transmission(C * k * k, 1.0, C * k_n**2, 1.0, phi, mb, d)
        assert abs(t_grid / t_formula - 1) < 2e-3  # second-order grid error
        assert abs(t_spinor[i] / t_formula - 1) < 1e-7

# Angular law 1 + P^2 cos(theta) from the full spinor problem, thick barrier
for phi in (0.2, 1.0, 4.0):
    thick = 12 / decay(phi, mb_ex)
    tot = [spinor_solution((k_up, k_dn), th, phi, mb_ex, thick)[0] @ np.ones(2)
           for th in (0.0, np.pi, 1.0)]
    mean = 0.5 * (tot[0] + tot[1])
    p2 = polarization(k_up, k_dn, m_el, phi, mb_ex) ** 2
    assert abs(tot[0] / mean - 1 - p2) < 1e-7
    assert abs(tot[2] / mean - 1 - p2 * np.cos(1.0)) < 1e-7

# The scaling law: zeros located on the grid for several masses. The barrier must
# be thick for the lightest mass too, where kappa at the zero is smallest.
d_law = 8.0
worst = 0.0
grid_zeros = {}
for m in (1.0, 1.5):
    reference = grid_zero((m, m), m, d_law, n=4000)
    for mb in (0.2, 0.4, 2.0):
        z = grid_zero((m, m), mb, d_law, n=4000)
        grid_zeros[m, mb] = z
        worst = max(worst, abs(z / reference / (mb / m) - 1))
        assert abs(z / (C * mb * k_up * k_dn / m**2) - 1) < 2e-3
    grid_zeros[m, m] = reference
assert worst < 2e-3
z = grid_zero((1.0, 1.3), 0.4, 4.0)
assert abs(z / (C * 0.4 * k_up * k_dn / 1.3) - 1) < 2e-3

# A light barrier mass at 4 nm: the thickness correction is visible and predicted
light_grid = grid_zero((1.5, 1.5), 0.2, 4.0)
light_formula = thickness_zero(4.0, 1.5, 0.2)
light_law = C * 0.2 * k_up * k_dn / 1.5**2
assert abs(light_grid / light_formula - 1) < 5e-4

phi_0 = C * k_up * k_dn / m_el
phi_c = mb_ex / m_el * phi_0
assert polarization(k_up, k_dn, m_el, 0.9 * phi_c, mb_ex) < 0
assert polarization(k_up, k_dn, m_el, 1.1 * phi_c, mb_ex) > 0


# Wrong matching (psi' continuous): inverse factor, and a current jump
def wrong_contrast(phi):
    t = spinor_solution((k_n, k_n), 0.0, phi, mb_ex, 2.0, conserve=False)[0]
    return (t[0] - t[1]) / (t[0] + t[1])


phi_wrong = brentq(wrong_contrast, 1.0, 10.0)
jump = spinor_solution((k_n, k_n), 0.0, phi_ex, mb_ex, d_ex, conserve=False)[1]
assert abs(phi_wrong / (phi_0 * m_el / mb_ex) - 1) < 1e-5
assert np.allclose(jump, m_el / mb_ex, rtol=1e-6)

# Finite thickness at normal incidence, thin barrier
thin_zero = thickness_zero(0.8)
assert abs(grid_zero((1.0, 1.0), mb_ex, 0.8) / thin_zero - 1) < 2e-3
assert abs(thin_zero / phi_c - 1) > 0.01  # the correction is really being tested

# Zero of one in-plane momentum channel
q2_test = 3.0
eps = C * q2_test / m_el
e_up, e_dn = C * k_up**2 / m_el, C * k_dn**2 / m_el
channel_zero = mb_ex / m_el * np.sqrt((e_up - eps) * (e_dn - eps)) - m_el / mb_ex * eps
assert abs(grid_zero((1.0, 1.0), mb_ex, 4.0, q2=q2_test, low=0.02) - channel_zero) < 3e-3

nodes, weights = np.polynomial.legendre.leggauss(200)


def averaged_polarization(phi, mb, d):
    """Polarization of the conductance summed over all in-plane momenta."""
    top = min(k_up**2, 40 * decay(phi, mb) / d)
    total = []
    for k in (k_up, k_dn):
        g = 0.0
        edges = [0.0, min(k_dn**2, top), min(k**2, top)]
        for a, b in zip(edges[:-1], edges[1:]):
            if b > a:
                q2 = 0.5 * (b - a) * nodes + 0.5 * (a + b)
                kap = np.sqrt(mb * phi / C + q2)
                t = closed_transmission(np.sqrt(k * k - q2) / m_el, np.sqrt(k_n**2 - q2),
                                        kap / mb, kap * d)
                g += 0.5 * (b - a) * np.sum(weights * t)
        total.append(g)
    return (total[0] - total[1]) / (total[0] + total[1])


def averaged_zero(mb, d, low=0.15, high=3.0):
    return brentq(lambda phi: averaged_polarization(phi, mb, d), low, high)


# Leading 1/d shift of the averaged zero, extrapolated from two thick barriers
kap_c = decay(phi_c, mb_ex)
slope = -(mb_ex / m_el * (e_up + e_dn) / (2 * phi_0) + m_el / mb_ex)
shift_coeff = slope * C * kap_c / m_el
scaled = [(averaged_zero(mb_ex, d, 0.4, 1.2) - phi_c) * d for d in (30.0, 60.0)]
extrapolated = 2 * scaled[1] - scaled[0]
assert abs(extrapolated / shift_coeff - 1) < 0.02  # remaining terms of order 1/d^2

# Sizes of neglected effects for the example
avg_c, avg_0 = averaged_zero(mb_ex, d_ex), averaged_zero(m_el, d_ex)
thick_shift = thickness_zero(d_ex) - phi_c
bias = 0.1
bias_shift = (grid_zero((1.0, 1.0), mb_ex, d_ex, bias=bias, low=0.15)
              - grid_zero((1.0, 1.0), mb_ex, d_ex, low=0.15))
field, breakdown = bias / d_ex * 10, 10.0
eps_opt, gap, temp = 3.0, 7.0, 300.0
image = const.e / (4 * np.pi * const.epsilon_0) * 1e9 * np.log(2) / (eps_opt * d_ex)


def two_band_condition(phi):
    mass = mb_ex * (1 - phi / gap)
    return (decay(phi, mass) / mass) ** 2 - k_up * k_dn / m_el**2


two_band = brentq(two_band_condition, 0.05, 3.0)
kt = const.k * temp / const.e
p_ex = polarization(k_up, k_dn, m_el, phi_ex, mb_ex)
p_same = polarization(k_up, k_dn, m_el, phi_ex, m_el)
hot_up, hot_dn = (np.sqrt(k * k + m_el * kt / C) for k in (k_up, k_dn))
p_hot = polarization(hot_up, hot_dn, m_el, phi_ex - kt, mb_ex)

print(f"hbar^2/(2 m_e) = {C:.5f} eV nm^2")
print(f"input k_up, k_dn, k_n = {k_up}, {k_dn}, {k_n} 1/nm")
print(f"input m, mb = {m_el}, {mb_ex} m_e")
print(f"input phi = {phi_ex} eV, d = {d_ex} nm")
print(f"kinetic energy E_up = {e_up:.3f} eV, E_dn = {e_dn:.3f} eV")
print(f"phi_0 (mb = m) = {phi_0:.3f} eV")
print(f"phi_c (mb = 0.4 m) = {phi_c:.3f} eV")
for (m, mb), z in sorted(grid_zeros.items()):
    print(f"grid zero, d = {d_law:.0f} nm, m = {m}, mb = {mb}: {z:.4f} eV")
print(f"largest relative error of ratio law on grid = {worst:.1e}")
print(f"m = 1.5, mb = 0.2, d = 4 nm: grid zero = {light_grid:.5f} eV")
print(f"  finite-thickness formula {light_formula:.5f} eV, thick law {light_law:.5f} eV")
print(f"zero with psi' continuous (wrong) = {phi_wrong:.3f} eV")
print(f"wrong matching: current inside/outside = {jump[0]:.3f}")
print(f"kappa at phi, mb = 0.4: {decay(phi_ex, mb_ex):.3f} 1/nm")
print(f"kappa*d at phi, mb = 0.4: {decay(phi_ex, mb_ex) * d_ex:.2f}")
print(f"kappa at phi, mb = 1: {decay(phi_ex, m_el):.3f} 1/nm")
print(f"barrier velocity kappa/mb, mb = 0.4: {decay(phi_ex, mb_ex) / mb_ex:.3f} 1/nm")
print(f"sqrt(k_up k_dn) = {np.sqrt(k_up * k_dn):.3f} 1/nm")
print(f"P at phi = 1 eV, mb = 0.4: {p_ex:+.4f}")
print(f"P at phi = 1 eV, mb = 1: {p_same:+.4f}")
print(f"high-barrier limit of P = {(k_up - k_dn) / (k_up + k_dn):.4f}")
for phi in (0.3, 0.5, 2.0, 3.0):
    print(f"P at phi = {phi} eV, mb = 0.4: "
          f"{polarization(k_up, k_dn, m_el, phi, mb_ex):+.4f}")
print(f"momentum-averaged P, mb = 0.4: {averaged_polarization(phi_ex, mb_ex, d_ex):+.4f}")
print(f"momentum-averaged P, mb = 1: {averaged_polarization(phi_ex, m_el, d_ex):+.4f}")
print(f"momentum-averaged zero, mb = 0.4: {avg_c:.3f} eV")
print(f"momentum-averaged zero, mb = 1: {avg_0:.3f} eV")
print(f"ratio of averaged zeros = {avg_c / avg_0:.3f}")
print(f"kappa at phi_c = {kap_c:.3f} 1/nm")
print(f"1/d shift coefficient, formula = {shift_coeff:.4f} eV nm")
print(f"1/d shift coefficient, integration = {extrapolated:.4f} eV nm")
print(f"leading 1/d shift at d = 1.5 nm = {shift_coeff / d_ex:.3f} eV")
print(f"channel zero at q^2 = {q2_test} 1/nm^2: {channel_zero:.3f} eV")
print(f"finite-thickness shift, d = 1.5 nm: {thick_shift * 1000:.2f} meV")
print(f"normal-incidence zero at d = 0.8 nm: {thin_zero:.3f} eV")
print(f"shift of zero by {bias} V bias = {bias_shift * 1000:.1f} meV")
print(f"field at {bias} V = {field:.2f} MV/cm (rough breakdown {breakdown:.0f} MV/cm)")
print(f"image lowering at mid-barrier (rough eps {eps_opt:.0f}) = {image:.3f} eV")
print(f"zero with two-band barrier (rough gap {gap:.0f} eV) = {two_band:.3f} eV")
print(f"kT at {temp:.0f} K = {kt * 1000:.1f} meV")
print(f"change of P for an electron kT above Fermi level = {p_hot - p_ex:+.4f}")
print("all good")
```

Output:

```
hbar^2/(2 m_e) = 0.03810 eV nm^2
input k_up, k_dn, k_n = 11.0, 4.2, 17.5 1/nm
input m, mb = 1.0, 0.4 m_e
input phi = 1.0 eV, d = 1.5 nm
kinetic energy E_up = 4.610 eV, E_dn = 0.672 eV
phi_0 (mb = m) = 1.760 eV
phi_c (mb = 0.4 m) = 0.704 eV
grid zero, d = 8 nm, m = 1.0, mb = 0.2: 0.3520 eV
grid zero, d = 8 nm, m = 1.0, mb = 0.4: 0.7040 eV
grid zero, d = 8 nm, m = 1.0, mb = 1.0: 1.7600 eV
grid zero, d = 8 nm, m = 1.0, mb = 2.0: 3.5195 eV
grid zero, d = 8 nm, m = 1.5, mb = 0.2: 0.1565 eV
grid zero, d = 8 nm, m = 1.5, mb = 0.4: 0.3129 eV
grid zero, d = 8 nm, m = 1.5, mb = 1.5: 1.1733 eV
grid zero, d = 8 nm, m = 1.5, mb = 2.0: 1.5644 eV
largest relative error of ratio law on grid = 1.4e-04
m = 1.5, mb = 0.2, d = 4 nm: grid zero = 0.15606 eV
  finite-thickness formula 0.15607 eV, thick law 0.15646 eV
zero with psi' continuous (wrong) = 4.401 eV
wrong matching: current inside/outside = 2.500
kappa at phi, mb = 0.4: 3.240 1/nm
kappa*d at phi, mb = 0.4: 4.86
kappa at phi, mb = 1: 5.123 1/nm
barrier velocity kappa/mb, mb = 0.4: 8.100 1/nm
sqrt(k_up k_dn) = 6.797 1/nm
P at phi = 1 eV, mb = 0.4: +0.0777
P at phi = 1 eV, mb = 1: -0.1232
high-barrier limit of P = 0.4474
P at phi = 0.3 eV, mb = 0.4: -0.1800
P at phi = 0.5 eV, mb = 0.4: -0.0758
P at phi = 2.0 eV, mb = 0.4: +0.2144
P at phi = 3.0 eV, mb = 0.4: +0.2773
momentum-averaged P, mb = 0.4: +0.1531
momentum-averaged P, mb = 1: -0.0515
momentum-averaged zero, mb = 0.4: 0.466 eV
momentum-averaged zero, mb = 1: 1.228 eV
ratio of averaged zeros = 0.379
kappa at phi_c = 2.719 1/nm
1/d shift coefficient, formula = -0.3211 eV nm
1/d shift coefficient, integration = -0.3211 eV nm
leading 1/d shift at d = 1.5 nm = -0.214 eV
channel zero at q^2 = 3.0 1/nm^2: 0.348 eV
finite-thickness shift, d = 1.5 nm: -0.60 meV
normal-incidence zero at d = 0.8 nm: 0.675 eV
shift of zero by 0.1 V bias = 12.2 meV
field at 0.1 V = 0.67 MV/cm (rough breakdown 10 MV/cm)
image lowering at mid-barrier (rough eps 3) = 0.222 eV
zero with two-band barrier (rough gap 7 eV) = 0.640 eV
kT at 300 K = 25.9 meV
change of P for an electron kT above Fermi level = -0.0114
all good
```
